**Point-defect balance in silicon after a pull-rate step**

The program solves advection, diffusion and recombination of vacancies ($C_V$) and self-interstitials ($C_I$) behind a growth interface. Its unknowns are $\Delta=C_V-C_I$ and $\eta=C_VC_I/P-1$, where $P$ is the equilibrium product. It asserts that the inventory of $\Delta$ changes only through the end fluxes, and that both species lose the amount given by the integrated recombination rate. It also asserts agreement with a closed constant-diffusivity solution, a direct two-species integration with slowed recombination, and a separately discretized fast-recombination limit. Further assertions bound the effects of time step, grid and window length, and require a scheme with lagged partner concentrations to break the balance. For a step from 0.30 to 0.60 mm/min, the output shows the steady outlet balance changing from $-5.46\times10^{13}$ to $+3.70\times10^{13}$ cm⁻³. The lagged scheme leaves it at the old value. Estimates of neglected effects show that a latent-heat rise of the temperature gradient could remove most of the vacancy excess.

## Check in Python

```python
"""Point defects in a growing silicon crystal after a pull-rate step.

Result under test: recombination of vacancies (concentration cv) and
self-interstitials (ci) leaves the balance delta = cv - ci untouched, so its
inventory changes only through the end fluxes. The solver uses delta and
eta = cv*ci/P - 1, where P is the equilibrium product; the stiff rate is
then k*P*eta, linear in eta.
z: distance from the melt interface (cm); time in s; energies in eV;
concentrations inside the program in units of 1e14 per cm3.
Material parameters are round, rough values typical of silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

K_B = sc.k / sc.e
UNIT = 1e14
T_MELT = 1685.0
MM_MIN = 0.1 / 60.0            # one mm/min in cm/s
GAMMA = 1.0 - 1.0 / np.sqrt(2.0)
DV0, DI0 = 4e-5, 4e-4          # diffusivities at melting, cm2/s
CAPTURE_RADIUS = 5e-8          # cm


class Crystal:
    """Window of crystal behind the interface, cut into equal cells."""

    def __init__(self, cells=300, length=12.0, gradient=30.0, cv0=8.0,
                 ci0=6.5, form_v=4.0, form_i=4.0, mig_v=0.45, mig_i=0.9,
                 rate_scale=1.0):
        self.gradient, self.cv0, self.ci0 = gradient, cv0, ci0
        self.mig_v, self.mig_i = mig_v, mig_i
        self.form_v, self.form_i = form_v, form_i
        self.h = length / cells
        self.z = (np.arange(cells) + 0.5) * self.h
        faces = np.arange(cells + 1) * self.h
        self.dv_face, self.di_face = self.diffusivities(faces)
        self.cv_eq, self.ci_eq = self.equilibrium(self.z)
        self.product = self.cv_eq * self.ci_eq
        self.k = (4 * np.pi * CAPTURE_RADIUS * UNIT * rate_scale
                  * sum(self.diffusivities(self.z)))

    def activated(self, energy, z):
        return np.exp(-energy * self.gradient * z / (K_B * T_MELT**2))

    def diffusivities(self, z):
        return (DV0 * self.activated(self.mig_v, z),
                DI0 * self.activated(self.mig_i, z))

    def equilibrium(self, z):
        return (self.cv0 * self.activated(self.form_v, z),
                self.ci0 * self.activated(self.form_i, z))

    def operators(self, speed):
        """Coefficients of the flux divergence of each species."""
        result = []
        for diff, c0 in ((self.dv_face, self.cv0), (self.di_face, self.ci0)):
            from_left = speed / 2 + diff / self.h
            from_right = speed / 2 - diff / self.h
            from_left[0] = speed + 2 * diff[0] / self.h
            from_right[0] = -2 * diff[0] / self.h
            from_left[-1], from_right[-1] = speed, 0.0
            result.append((-from_left[:-1] / self.h,
                           (from_left[1:] - from_right[:-1]) / self.h,
                           from_right[1:] / self.h, c0))
        return result

    def end_fluxes(self, speed, cv, ci):
        """Inflow of V and I at the interface, outflow of V and I."""
        return np.array([
            speed * self.cv0 - 2 * self.dv_face[0] * (cv[0] - self.cv0) / self.h,
            speed * self.ci0 - 2 * self.di_face[0] * (ci[0] - self.ci0) / self.h,
            speed * cv[-1], speed * ci[-1]])


def species(delta, eta, product):
    """Concentrations and their sum from delta and eta."""
    w = product * (1 + eta)
    total = np.sqrt(delta**2 + 4 * w)
    major = (total + np.abs(delta)) / 2
    minor = w / major
    return (np.where(delta > 0, major, minor),
            np.where(delta > 0, minor, major), total)


def divergence(op, c):
    low, dia, upp, c0 = op
    return (low * np.concatenate(([c0], c[:-1])) + dia * c
            + upp * np.concatenate((c[1:], [0.0])))


def implicit_stage(cr, ops, base_delta, base_ci, a, delta, eta):
    """Newton solution of one implicit stage of length a."""
    (lv, dv, uv, _), (li, di, ui, _) = ops
    stiff = a * cr.k * cr.product
    for iteration in range(100):
        cv, ci, total = species(delta, eta, cr.product)
        cv_d, ci_d, c_e = cv / total, -ci / total, cr.product / total
        scale = c_e + stiff
        div_i = divergence(ops[1], ci)
        res = np.empty(2 * len(delta))
        res[::2] = delta - base_delta + a * (divergence(ops[0], cv) - div_i)
        res[1::2] = (ci - base_ci + a * div_i + stiff * eta) / scale
        band = np.zeros((7, 2 * len(delta)))

        def fill(eq, un, low, dia, upp):
            band[3 + eq - un, un::2] = dia
            band[5 + eq - un, un:-2:2] = low
            band[1 + eq - un, un + 2::2] = upp

        fill(0, 0, a * (lv[1:] * cv_d[:-1] - li[1:] * ci_d[:-1]),
             1 + a * (dv * cv_d - di * ci_d),
             a * (uv[:-1] * cv_d[1:] - ui[:-1] * ci_d[1:]))
        fill(0, 1, a * (lv - li)[1:] * c_e[:-1], a * (dv - di) * c_e,
             a * (uv - ui)[:-1] * c_e[1:])
        fill(1, 0, a * li[1:] * ci_d[:-1] / scale[1:],
             (1 + a * di) * ci_d / scale,
             a * ui[:-1] * ci_d[1:] / scale[:-1])
        fill(1, 1, a * li[1:] * c_e[:-1] / scale[1:],
             ((1 + a * di) * c_e + stiff) / scale,
             a * ui[:-1] * c_e[1:] / scale[:-1])
        step = solve_banded((3, 3), band, -res)
        damp = 1.0 if iteration < 15 else 0.5
        delta = delta + damp * step[::2]
        eta = np.maximum(eta + damp * step[1::2], -1 + 0.1 * (1 + eta))
        if max(abs(step[::2])) < 1e-10 and max(abs(step[1::2])) < 1e-9:
            return delta, eta
    raise RuntimeError("Newton iteration did not converge")


def steady(cr, speed):
    """Steady state by implicit steps of growing length."""
    ops = cr.operators(speed)
    delta, eta, a = cr.cv_eq - cr.ci_eq, np.zeros_like(cr.z), 50.0
    for _ in range(38):
        ci = species(delta, eta, cr.product)[1]
        delta, eta = implicit_stage(cr, ops, delta, ci, a, delta, eta)
        a = min(1.5 * a, 1e6)
    return delta, eta


def evolve(cr, speed, delta, eta, dt, steps):
    """Two-stage implicit time stepping with a ledger of all fluxes."""
    ops, history = cr.operators(speed), [delta]
    ends, recombined, largest_eta = np.zeros(4), 0.0, 0.0
    for _ in range(steps):
        ci_old = species(delta, eta, cr.product)[1]
        d1, e1 = implicit_stage(cr, ops, delta, ci_old, GAMMA * dt, delta, eta)
        cv1, ci1, _ = species(d1, e1, cr.product)
        f = (1 - GAMMA) / GAMMA
        delta, eta = implicit_stage(cr, ops, delta + f * (d1 - delta),
                                    ci_old + f * (ci1 - ci_old),
                                    GAMMA * dt, d1, e1)
        cv2, ci2, _ = species(delta, eta, cr.product)
        ends += dt * ((1 - GAMMA) * cr.end_fluxes(speed, cv1, ci1)
                      + GAMMA * cr.end_fluxes(speed, cv2, ci2))
        recombined += dt * cr.h * np.sum(
            cr.k * cr.product * ((1 - GAMMA) * e1 + GAMMA * e2_of(eta)))
        largest_eta = max(largest_eta, np.max(np.abs(eta)))
        history.append(delta)
    return delta, eta, np.array(history), ends, recombined, largest_eta


def e2_of(eta):
    """The second stage is the end of the step, so its eta is the new eta."""
    return eta


def check_ledger(cr, start, end, ends, recombined):
    """Inventories against end fluxes; returns errors and loss per species."""
    cva, cia, _ = species(*start, cr.product)
    cvb, cib, _ = species(*end, cr.product)
    loss_v = ends[0] - ends[2] - cr.h * np.sum(cvb - cva)
    loss_i = ends[1] - ends[3] - cr.h * np.sum(cib - cia)
    gross = np.sum(np.abs(ends))
    assert abs(loss_v - loss_i) < 1e-9 * gross
    assert abs(loss_v - recombined) < 1e-7 * gross
    return abs(loss_v - loss_i) / gross, loss_v, loss_i


def lagged(cr, speed, cv, ci, dt, steps):
    """Flawed scheme: each species reacts with the OLD partner value."""
    ops, net_in = cr.operators(speed), 0.0
    start = cr.h * np.sum(cv - ci)
    for _ in range(steps):
        new = []
        for own, partner, op in ((cv, ci, ops[0]), (ci, cv, ops[1])):
            low, dia, upp, c0 = op
            band = np.zeros((3, len(own)))
            band[0, 1:], band[2, :-1] = dt * upp[:-1], dt * low[1:]
            band[1] = 1 + dt * (dia + cr.k * partner)
            rhs = own + dt * cr.k * cr.product
            rhs[0] -= dt * low[0] * c0
            new.append(solve_banded((1, 1), band, rhs))
        cv, ci = new
        e = cr.end_fluxes(speed, cv, ci)
        net_in += dt * (e[0] - e[1] - e[2] + e[3])
    return cr.h * np.sum(cv - ci) - start, net_in, (cv - ci)[-1]


def front(z, delta):
    """Outermost place where delta turns from positive to negative."""
    hits = np.where((delta[:-1] > 0) & (delta[1:] <= 0))[0]
    if len(hits) == 0:
        return np.nan
    j = hits[-1]
    return z[j] + (z[j + 1] - z[j]) * delta[j] / (delta[j] - delta[j + 1])


def critical_rate(cr):
    """Pull rate in mm/min at which the outlet balance vanishes."""
    return brentq(lambda v: steady(cr, v * MM_MIN)[0][-1], 0.25, 0.60,
                  xtol=1e-4)


silicon = Crystal()
slow, fast = 0.30, 0.60
v_slow, v_fast = slow * MM_MIN, fast * MM_MIN
decay_length = K_B * T_MELT**2 / (4.0 * silicon.gradient)
estimate = ((DI0 * silicon.ci0 - DV0 * silicon.cv0)
            / (decay_length * (silicon.cv0 - silicon.ci0)))
temp_out = 1 / (1 / T_MELT + silicon.gradient * 12.0 / T_MELT**2)
cell_peclet = v_fast * silicon.h / silicon.dv_face.min()
assert cell_peclet < 2

# Local relaxation: integrate the two raw rate equations at melting.
k_melt = 4 * np.pi * CAPTURE_RADIUS * UNIT * (DV0 + DI0)
tau = 1 / (k_melt * (silicon.cv0 + silicon.ci0))
p_melt = silicon.cv0 * silicon.ci0
box = solve_ivp(lambda t, y: -k_melt * (y[0] * y[1] - p_melt) * np.ones(2),
                (0, 3 * tau), [silicon.cv0 + 1e-3, silicon.ci0 + 1e-3],
                method="Radau", rtol=1e-10, atol=1e-12)
assert abs((box.y[0, -1] - silicon.cv0) / 1e-3 / np.exp(-3) - 1) < 5e-3

# Constant diffusivities: closed solution at the critical pull rate.
plain = Crystal(mig_v=0, mig_i=0, form_v=3.8, form_i=4.2)
cv_plain = species(*steady(plain, estimate), plain.product)[0]
inner = plain.z < 6
closed_error = np.max(np.abs(cv_plain - plain.cv0 * np.exp(
    -plain.z / decay_length))[inner]) / plain.cv0
assert closed_error < 2e-3

# Slowed recombination: direct integration of the two concentrations.
weak = Crystal(cells=100, rate_scale=1e-5)


def raw_rhs(t, y):
    out = np.empty_like(y)
    rec = weak.k * (y[::2] * y[1::2] - weak.product)
    for s, c0, diff in ((0, weak.cv0, weak.dv_face),
                        (1, weak.ci0, weak.di_face)):
        c = y[s::2]
        face = np.concatenate(([c0], (c[1:] + c[:-1]) / 2, [c[-1]]))
        slope = np.concatenate(([2 * (c[0] - c0)], np.diff(c), [0])) / weak.h
        out[s::2] = -np.diff(v_fast * face - diff * slope) / weak.h - rec
    return out


y0 = np.column_stack((weak.cv_eq, weak.ci_eq)).ravel()
raw = solve_ivp(raw_rhs, (0, 3000), y0, method="LSODA", lband=2, uband=2,
                rtol=1e-8, atol=1e-10).y[:, -1]
weak_start = (weak.cv_eq - weak.ci_eq, np.zeros_like(weak.z))
wd, we, _, w_ends, w_rec, _ = evolve(weak, v_fast, *weak_start, 30.0, 100)
weak_ledger = check_ledger(weak, weak_start, (wd, we), w_ends, w_rec)[0]
raw_eta = raw[::2] * raw[1::2] / weak.product - 1
raw_error = np.max(np.abs(raw[::2] - raw[1::2] - wd)) / weak.cv0
eta_error = np.max(np.abs(raw_eta - we)) / np.max(np.abs(raw_eta))
assert raw_error < 2e-3 and eta_error < 2e-2

# Main run: steady slow growth, then the step to fast growth.
start = steady(silicon, v_slow)
final = steady(silicon, v_fast)
assert start[0][-1] < 0 < final[0][-1]
end_d, end_e, hist, ends, rec, eta_max = evolve(
    silicon, v_fast, *start, 60.0, 400)
ledger_error, loss_v, loss_i = check_ledger(
    silicon, start, (end_d, end_e), ends, rec)
assert abs(end_d[-1] / final[0][-1] - 1) < 1e-2

# Fast-recombination limit: one equation on its own node grid.
nodes = np.linspace(0, 12, 401)
dx = nodes[1]
node_p = np.prod(silicon.equilibrium(nodes), axis=0)
dv_mid, di_mid = silicon.diffusivities((nodes[1:] + nodes[:-1]) / 2)


def limit_rhs(t, d, speed):
    root = np.sqrt(d**2 + 4 * node_p)
    big = (root + np.abs(d)) / 2
    cv = np.where(d > 0, big, node_p / big)
    flow = dv_mid * np.diff(cv) / dx - di_mid * np.diff(cv - d) / dx
    out = np.zeros_like(d)
    out[1:-1] = np.diff(flow) / dx - speed * (d[2:] - d[:-2]) / (2 * dx)
    out[-1] = -2 * flow[-1] / dx
    return out


d_lim = np.subtract(*silicon.equilibrium(nodes))
for speed, duration in ((v_slow, 1e5), (v_fast, 6000.0)):
    d_lim = solve_ivp(limit_rhs, (0, duration), d_lim, args=(speed,),
                      method="LSODA", lband=1, uband=1,
                      rtol=1e-6, atol=1e-7).y[:, -1]
limit_error = np.max(np.abs(np.interp(silicon.z[2:], nodes, d_lim)
                            - hist[100][2:]))
assert limit_error < 0.015

# Time step, grid and window length.
d240 = evolve(silicon, v_fast, *start, 240.0, 25)[0]
d120 = evolve(silicon, v_fast, *start, 120.0, 50)[0]
dt_coarse = np.mean(np.abs(d240 - d120))
dt_fine = np.mean(np.abs(d120 - hist[100]))
assert dt_coarse / dt_fine > 1.5 and dt_fine < 2e-3
dense = Crystal(cells=600)
d_dense = evolve(dense, v_fast, *steady(dense, v_slow), 60.0, 100)[0]
grid_error = np.max(np.abs(d_dense.reshape(-1, 2).mean(axis=1) - hist[100]))
assert grid_error < 0.01
longer = Crystal(cells=400, length=16.0)
window_error = max(abs(steady(longer, v)[0][299] / s[0][-1] - 1)
                   for v, s in ((v_slow, start), (v_fast, final)))
assert window_error < 5e-3

# The lagged scheme must be seen to break the balance.
cv_s, ci_s, _ = species(*start, silicon.product)
lag_change, lag_input, lag_exit = lagged(silicon, v_fast, cv_s, ci_s, 60., 400)
assert abs(lag_change - lag_input) > 0.5 * abs(lag_input)

# Sizes of neglected effects, from rough silicon values.
critical = critical_rate(silicon)
latent, conductivity, diffus_heat = 4e3, 0.2, 0.1   # J/cm3, W/(cm K), cm2/s
extra_gradient = latent * (v_fast - v_slow) / conductivity
steep = Crystal(gradient=silicon.gradient + extra_gradient)
steep_exit = steady(steep, v_fast)[0][-1]
stress, volume = 10e6, 0.02e-27                     # Pa, m3
stress_energy = stress * volume / sc.e
boost = np.exp(stress_energy / (K_B * T_MELT))
stressed = critical_rate(Crystal(cv0=8.0 * boost, ci0=6.5 / boost))
settling = 4 * 12.0**2 / (np.pi**2 * diffus_heat) / 60
lateral = np.sqrt(DI0 * decay_length / v_slow)
cv_end = species(end_d, end_e, silicon.product)[0][-1]
supersat = cv_end / silicon.cv_eq[-1]

print(f"melting temperature {T_MELT:.0f} K, gradient {silicon.gradient:.0f} K/cm")
print(f"outlet at 12 cm: temperature {temp_out:.0f} K")
print(f"C_V, C_I at melting: {8.0*UNIT:.2e}, {6.5*UNIT:.2e} cm^-3")
print(f"D_V, D_I at melting: {DV0:.1e}, {DI0:.1e} cm2/s")
print(f"formation energy V, I: {silicon.form_v:.2f}, {silicon.form_i:.2f} eV")
print(f"migration energy V, I: {silicon.mig_v:.2f}, {silicon.mig_i:.2f} eV")
print(f"capture radius {CAPTURE_RADIUS*1e7:.2f} nm")
print(f"recombination coefficient at melting {k_melt/UNIT:.3e} cm3/s")
print(f"recombination time at melting {tau*1e6:.3f} us")
print(f"pull rates before, after: {slow:.2f}, {fast:.2f} mm/min")
print(f"transit time after step {12/v_fast/60:.1f} min")
print(f"cells {len(silicon.z)}, width {silicon.h:.3f} cm, time step 60 s")
print(f"largest cell Peclet number, main run {cell_peclet:.3f}")
print(f"equilibrium decay length {decay_length:.3f} cm")
print(f"critical rate, constant-D formula {estimate/MM_MIN:.4f} mm/min")
print(f"critical rate, numerical {critical:.4f} mm/min")
print(f"critical V/G, numerical {critical/3.0:.4f} mm2/(K min)"
      if silicon.gradient == 30 else "gradient changed")
print(f"steady outlet delta before {start[0][-1]*UNIT:.4e} cm^-3")
print(f"steady outlet delta after {final[0][-1]*UNIT:.4e} cm^-3")
for minute in (0, 40, 80, 120):
    print(f"t={minute} min: front {front(silicon.z, hist[minute]):.3f} cm,"
          f" V*t {v_fast*60*minute:.3f} cm")
for minute in (100, 150, 200, 250, 400):
    print(f"t={minute} min: outlet delta {hist[minute][-1]*UNIT:.4e} cm^-3")
print(f"largest |eta| after step, outlet layer unresolved: {eta_max:.3e}")
print(f"delta inventory start {silicon.h*start[0].sum()*UNIT:.5e} cm^-2")
print(f"delta inventory end {silicon.h*end_d.sum()*UNIT:.5e} cm^-2")
print(f"delta inflow in 400 min {(ends[0]-ends[1])*UNIT:.5e} cm^-2")
print(f"delta outflow in 400 min {(ends[2]-ends[3])*UNIT:.5e} cm^-2")
print(f"recombined, V ledger {loss_v*UNIT:.8e} cm^-2")
print(f"recombined, I ledger {loss_i*UNIT:.8e} cm^-2")
print(f"recombined, rate integral {rec*UNIT:.8e} cm^-2")
print(f"ledger error / gross flux {ledger_error:.1e}")
print(f"same, recombination 1e5 times slower {weak_ledger:.1e}")
print(f"lagged scheme: inventory change {lag_change*UNIT:.3e} cm^-2")
print(f"lagged scheme: net end input {lag_input*UNIT:.3e} cm^-2")
print(f"lagged scheme: outlet delta at 400 min {lag_exit*UNIT:.3e} cm^-3")
print(f"closed-solution error / C_V(0) {closed_error:.1e}")
print(f"direct integration: delta error / C_V(0) {raw_error:.1e}")
print(f"direct: largest eta {max(abs(raw_eta)):.3f}, rel. error {eta_error:.1e}")
print(f"fast-limit difference at 100 min {limit_error*UNIT:.2e} cm^-3")
print(f"mean change, step 240 to 120 s {dt_coarse*UNIT:.2e} cm^-3")
print(f"mean change, step 120 to 60 s {dt_fine*UNIT:.2e} cm^-3")
print(f"largest change, 300 to 600 cells {grid_error*UNIT:.2e} cm^-3")
print(f"outlet change, 16 cm window {window_error:.1e} (relative)")
print(f"latent heat could add {extra_gradient:.1f} K/cm to the gradient")
print(f"outlet delta with that gradient {steep_exit*UNIT:.3e} cm^-3")
print(f"stress 10 MPa: energy {stress_energy*1e3:.2f} meV,"
      f" critical rate {stressed:.4f} mm/min")
print(f"thermal settling time {settling:.1f} min")
print(f"lateral diffusion length during one decay length of growth {lateral:.2f} cm (crystal radius 10 cm)")
print(f"last-cell vacancy supersaturation {supersat:.1f},"
      f" drive {K_B*temp_out*np.log(supersat):.3f} eV")
print("success")
```

It prints:

```
melting temperature 1685 K, gradient 30 K/cm
outlet at 12 cm: temperature 1388 K
C_V, C_I at melting: 8.00e+14, 6.50e+14 cm^-3
D_V, D_I at melting: 4.0e-05, 4.0e-04 cm2/s
formation energy V, I: 4.00, 4.00 eV
migration energy V, I: 0.45, 0.90 eV
capture radius 0.50 nm
recombination coefficient at melting 2.765e-10 cm3/s
recombination time at melting 2.495 us
pull rates before, after: 0.30, 0.60 mm/min
transit time after step 200.0 min
cells 300, width 0.040 cm, time step 60 s
largest cell Peclet number, main run 1.939
equilibrium decay length 2.039 cm
critical rate, constant-D formula 0.4473 mm/min
critical rate, numerical 0.4348 mm/min
critical V/G, numerical 0.1449 mm2/(K min)
steady outlet delta before -5.4598e+13 cm^-3
steady outlet delta after 3.6985e+13 cm^-3
t=0 min: front 2.222 cm, V*t 0.000 cm
t=40 min: front 3.861 cm, V*t 2.400 cm
t=80 min: front 5.940 cm, V*t 4.800 cm
t=120 min: front 8.167 cm, V*t 7.200 cm
t=100 min: outlet delta -5.1414e+13 cm^-3
t=150 min: outlet delta -3.1516e+13 cm^-3
t=200 min: outlet delta 1.7074e+13 cm^-3
t=250 min: outlet delta 3.6380e+13 cm^-3
t=400 min: outlet delta 3.6985e+13 cm^-3
largest |eta| after step, outlet layer unresolved: 9.875e-06
delta inventory start -3.18507e+14 cm^-2
delta inventory end 6.30490e+14 cm^-2
delta inflow in 400 min 8.89487e+14 cm^-2
delta outflow in 400 min -5.95104e+13 cm^-2
recombined, V ledger 1.86978183e+16 cm^-2
recombined, I ledger 1.86978183e+16 cm^-2
recombined, rate integral 1.86978183e+16 cm^-2
ledger error / gross flux 6.2e-15
same, recombination 1e5 times slower 4.4e-16
lagged scheme: inventory change 1.956e+09 cm^-2
lagged scheme: net end input 2.455e+15 cm^-2
lagged scheme: outlet delta at 400 min -5.460e+13 cm^-3
closed-solution error / C_V(0) 3.7e-05
direct integration: delta error / C_V(0) 3.9e-07
direct: largest eta 0.289, rel. error 3.4e-06
fast-limit difference at 100 min 5.87e+10 cm^-3
mean change, step 240 to 120 s 2.38e+10 cm^-3
mean change, step 120 to 60 s 5.94e+09 cm^-3
largest change, 300 to 600 cells 4.40e+10 cm^-3
outlet change, 16 cm window 2.5e-04 (relative)
latent heat could add 10.0 K/cm to the gradient
outlet delta with that gradient 4.435e+12 cm^-3
stress 10 MPa: energy 1.25 meV, critical rate 0.3962 mm/min
thermal settling time 9.7 min
lateral diffusion length during one decay length of growth 1.28 cm (crystal radius 10 cm)
last-cell vacancy supersaturation 16.5, drive 0.336 eV
success
```
